# Hyperbolic phonon polaritons of a uniaxial slab

## Premises and conventions

A homogeneous, nonmagnetic crystal slab fills $0<z<d$. Its optic axis is $z$, and its local relative permittivity is $\varepsilon_t$ for fields in the plane and $\varepsilon_z$ for fields along the axis. The half-space $z>d$ has permittivity $\varepsilon_a>0$, the half-space $z<0$ has $\varepsilon_s>0$, and both are isotropic. Loss is left out, so all permittivities are real. The slab is hyperbolic at the frequency considered, which means $\varepsilon_t\varepsilon_z<0$.

Fields vary as $e^{i(qx-\omega t)}$ with $q>0$, and $k_0=\omega/c$. The modes sought have their magnetic field along $y$, $H_y=h(z)\,e^{i(qx-\omega t)}$, and decay away from the slab on both sides. Every arctangent takes its principal value, between $-\pi/2$ and $\pi/2$.

## Fields inside and outside

In the slab, $\nabla\times\mathbf H=-i\omega\varepsilon_0\boldsymbol\varepsilon\mathbf E$ has the components

$$
-h'=-i\omega\varepsilon_0\varepsilon_tE_x,\qquad iqh=-i\omega\varepsilon_0\varepsilon_zE_z ,
$$

so that

$$
E_x=-\frac{i\,h'}{\omega\varepsilon_0\varepsilon_t},\qquad E_z=-\frac{q\,h}{\omega\varepsilon_0\varepsilon_z}.
$$

The $y$ component of Faraday's law, $E_x'-iqE_z=i\omega\mu_0h$, then gives

$$
h''=-k^2h,\qquad k^2=\varepsilon_t\left(k_0^2-\frac{q^2}{\varepsilon_z}\right). \tag{1}
$$

Modes with real $k>0$ are considered. If $\varepsilon_t<0<\varepsilon_z$, this requires $q^2>\varepsilon_zk_0^2$. If $\varepsilon_z<0<\varepsilon_t$, it holds for every $q$.

In the outer medium $j=a,s$ both permittivity components equal $\varepsilon_j$, and the same steps give

$$
h''=\kappa_j^2h,\qquad \kappa_j=\sqrt{q^2-\varepsilon_jk_0^2}.
$$

Decay requires $q^2>\varepsilon_jk_0^2$.

It is convenient to work with $E_x$. Since $h=-h''/k^2$ and $h'=i\omega\varepsilon_0\varepsilon_tE_x$ in the slab,

$$
h=-\frac{i\omega\varepsilon_0\varepsilon_t}{k^2}E_x'\quad\text{(slab)},\qquad
h=\frac{i\omega\varepsilon_0\varepsilon_j}{\kappa_j^2}E_x'\quad\text{(outside)}. \tag{2}
$$

## Matching at the two surfaces

The tangential fields $E_x$ and $h$ are continuous at each surface. Inside, write $E_x\propto\cos(kz-\alpha)$, so that $E_x'/E_x=-k\tan(kz-\alpha)$. Outside, $E_x'/E_x$ equals $-\kappa_a$ above the slab and $+\kappa_s$ below it. A surface value $E_x=0$ would make the outer field, and with it $h$ at the surface, vanish. The mode would then be zero everywhere, so division by $E_x$ is allowed.

Continuity of $h/E_x$ at $z=0$ gives, from (2),

$$
-\frac{\varepsilon_t}{k^2}\,k\tan\alpha=\frac{\varepsilon_s}{\kappa_s}
\quad\Longrightarrow\quad
\tan\alpha=-\frac{\varepsilon_sk}{\varepsilon_t\kappa_s}.
$$

At $z=d$ it gives

$$
\frac{\varepsilon_t}{k^2}\,k\tan(kd-\alpha)=-\frac{\varepsilon_a}{\kappa_a}
\quad\Longrightarrow\quad
\tan(kd-\alpha)=-\frac{\varepsilon_ak}{\varepsilon_t\kappa_a}.
$$

Inverting both tangents and adding the angles eliminates $\alpha$:

$$
kd=\arctan\!\left(-\frac{\varepsilon_ak}{\varepsilon_t\kappa_a}\right)+\arctan\!\left(-\frac{\varepsilon_sk}{\varepsilon_t\kappa_s}\right)+n\pi,\qquad n\ \text{integer}. \tag{3}
$$

This relation still contains retardation.

## The quasistatic limit

Now let $q^2\gg|\varepsilon_z|k_0^2$ and $q^2\gg\varepsilon_jk_0^2$. Equation (1) and the decay constants reduce to

$$
k=\eta q,\qquad \eta=\sqrt{-\frac{\varepsilon_t}{\varepsilon_z}}>0,\qquad \kappa_a=\kappa_s=q .
$$

Because $\varepsilon_t=-\varepsilon_z\eta^2$, the argument $-\varepsilon_j\eta/\varepsilon_t$ equals $\varepsilon_j/(\varepsilon_z\eta)$. Equation (3) becomes explicit in $q$:

$$
qd=\frac1\eta\left[\arctan\frac{\varepsilon_a}{\varepsilon_z\eta}+\arctan\frac{\varepsilon_s}{\varepsilon_z\eta}+n\pi\right]. \tag{4}
$$

The condition $q>0$ selects the allowed integers:

- For $\varepsilon_t<0<\varepsilon_z$ the two arctangents are positive and their sum is below $\pi$. Hence $n=0,1,2,\dots$
- For $\varepsilon_z<0<\varepsilon_t$ they are negative and their sum is above $-\pi$. Hence $n=1,2,3,\dots$

To write both cases in one form, define

$$
\psi=\frac{\sqrt{\varepsilon_z}}{i\sqrt{\varepsilon_t}},
$$

where the root of a negative permittivity is $+i$ times the root of its modulus. Then $\psi^2=1/\eta^2$, and the sign of $\psi$ follows from the definition:

- For $\varepsilon_t<0<\varepsilon_z$, $\psi=-1/\eta$ and $\varepsilon_t\psi=\varepsilon_z\eta$. Equation (4) is reproduced with $l=n$.
- For $\varepsilon_z<0<\varepsilon_t$, $\psi=+1/\eta$ and $\varepsilon_t\psi=-\varepsilon_z\eta$. Equation (4) is reproduced with $l=-n$.

In both cases

$$
\boxed{\,qd=-\psi\left[\arctan\frac{\varepsilon_a}{\varepsilon_t\psi}+\arctan\frac{\varepsilon_s}{\varepsilon_t\psi}+\pi l\right]\,} \tag{5}
$$

with $l=0,1,2,\dots$ for $\varepsilon_t<0<\varepsilon_z$ and $l=-1,-2,\dots$ for $\varepsilon_z<0<\varepsilon_t$.

At fixed frequency the right side of (5) does not contain $d$. The polariton wavelength $\lambda=2\pi/q$ of each branch is therefore proportional to the thickness.

## Ray direction

In the quasistatic limit the waves inside the slab obey

$$
G(q,k,\omega)=\varepsilon_t(\omega)q^2+\varepsilon_z(\omega)k^2=0 .
$$

Where $\partial G/\partial\omega\neq0$, implicit differentiation gives the group velocity

$$
\mathbf v_g=-\frac{(\partial G/\partial q,\ \partial G/\partial k)}{\partial G/\partial\omega}\ \propto\ (\varepsilon_tq,\ \varepsilon_zk).
$$

A ray follows $\mathbf v_g$. Its angle $\theta$ to the optic axis satisfies

$$
\tan\theta=\left|\frac{\varepsilon_tq}{\varepsilon_zk}\right|=\frac{\eta^2}{\eta}=\sqrt{-\frac{\varepsilon_t}{\varepsilon_z}}. \tag{6}
$$

The angle depends on frequency through the permittivities and is the same for all branches. One passage up and down through the slab advances a ray by $2d\tan\theta$ along $x$. By (4), neighbouring branches are separated by $\Delta q=\pi/(\eta d)$, so $2\pi/\Delta q=2d\tan\theta$. The branch spacing thus encodes the length of the zigzag.

## The thin-slab branch

Take $\varepsilon_t<0<\varepsilon_z$ and $l=0$, and set

$$
x_j=\frac{\varepsilon_j}{\varepsilon_z\eta}=\frac{\varepsilon_j}{\sqrt{-\varepsilon_t\varepsilon_z}} .
$$

For $t>0$, $1-t^2<1/(1+t^2)<1$. Integration from 0 to $x>0$ gives

$$
x-\frac{x^3}{3}<\arctan x<x . \tag{7}
$$

When $x_a,x_s\ll1$, each arctangent may be replaced by its argument. Then $kd=x_a+x_s\ll1$, so the slab is thin on the scale $1/k$ of the field variation across it. Equation (4) becomes

$$
q_{2D}=\frac{x_a+x_s}{\eta d}=\frac{\varepsilon_a+\varepsilon_s}{\varepsilon_z\eta^2d}=-\frac{\varepsilon_a+\varepsilon_s}{\varepsilon_td}. \tag{8}
$$

The axial permittivity has dropped out.

For a slab suspended in vacuum, $\varepsilon_a=\varepsilon_s=1$, and (7) bounds the ratio of the $l=0$ wave number of (5) to its thin-slab form:

$$
1-\frac{1}{3\varepsilon_z|\varepsilon_t|}<\frac{q}{q_{2D}}<1 . \tag{9}
$$

## Connection to the two-dimensional LO branch

Let $\varepsilon_z$ be constant, and let the in-plane response be that of one undamped polar oscillator,

$$
\varepsilon_t(\omega)=\varepsilon_\infty\frac{\omega^2-\omega_L^2}{\omega^2-\omega_T^2},\qquad \omega_T<\omega_L . \tag{10}
$$

It is negative for $\omega_T<\omega<\omega_L$. For the suspended slab, (8) reads $\varepsilon_t\,qd=-2$. Inserting (10) gives

$$
\varepsilon_\infty qd\,(\omega^2-\omega_L^2)=-2(\omega^2-\omega_T^2),
$$

and solving for the frequency gives

$$
\omega_{2D}^2(q)=\omega_T^2+(\omega_L^2-\omega_T^2)\,\frac{\varepsilon_\infty qd}{2+\varepsilon_\infty qd}. \tag{11}
$$

The oscillator is driven by $E_x$, which is parallel to the wave vector in the plane. Its displacement is therefore longitudinal, and (11) is the two-dimensional longitudinal optical (LO) branch of the thin sheet. It starts at $\omega_T$ for $q\to0$ within the quasistatic description, and there $\omega_{2D}^2-\omega_T^2$ is linear in $q$.

As $\omega\to\omega_T$ from above, $|\varepsilon_t|\to\infty$. By (9), the slab polariton then approaches the 2D LO branch. At the same time $q_{2D}\to0$ while $k_0$ stays finite, so the quasistatic premise limits how closely $\omega_T$ may be approached. Retardation can be restored in the thin slab: with small arguments in (3), $kd=-2k/(\varepsilon_t\kappa_a)$, hence $\kappa_a=q_{2D}$ and

$$
q=\sqrt{q_{2D}^2+k_0^2}. \tag{12}
$$

## Numerical illustration: a suspended few-layer sheet

Consider a model of suspended few-layer hexagonal boron nitride with 3 layers. All material parameters are assumed: a thickness of 0.33 nm per layer, $\varepsilon_\infty=$ 5, $\varepsilon_z=$ 3, and oscillator wavenumbers $\omega_T/2\pi c=$ 1400 cm⁻¹ and $\omega_L/2\pi c=$ 1600 cm⁻¹. The total thickness is $d=$ 0.990 nm.

Three wavenumbers $\tilde\nu=\omega/2\pi c$ are chosen, descending towards the transverse frequency. For each, (10) gives $\varepsilon_t$, (6) gives $\theta$, and (5) with $l=0$ gives $q$ and $\lambda=2\pi/q$. The column $\tilde\nu_{2D}$ is the wavenumber from (11) at this same $q$.

| $\tilde\nu$ (cm⁻¹) | $\varepsilon_t$ | $\theta$ (degrees) | $\lambda$ (nm) | $q/q_{2D}$ | $\tilde\nu_{2D}$ (cm⁻¹) | $q/k_0$ |
|---|---|---|---|---|---|---|
| 1500 | −5.34 | 53.2 | 17.0 | 0.9800 | 1498.99 | 393 |
| 1450 | −16.1 | 66.6 | 50.3 | 0.9932 | 1449.74 | 137 |
| 1410 | −102 | 80.3 | 317 | 0.9989 | 1409.99 | 22.4 |

The slab branch lies above the 2D LO branch at equal $q$, because $q<q_{2D}$ at equal frequency and (11) increases with $q$. The gap $\tilde\nu-\tilde\nu_{2D}$ shrinks from 1.0 cm⁻¹ in the first row to 0.010 cm⁻¹ in the last.

Retardation is largest in the last row, where $q/k_0$ is smallest. Solving (3) there with $n=0$ gives a wave number 1.0010 times the quasistatic one. Within this model, the $l=0$ hyperbolic polariton of the suspended sheet thus joins the 2D LO branch while its wave number remains more than ten times that of light in vacuum.